# Why spanning high-permittivity grains beat a buried layer of equal volume: test program

```python
"""
Result under test: for equal volumes, high-permittivity columns that span a
film give k_par = f*kh + (1-f)*kl, a continuous layer gives
k_ser = 1/(f/kh + (1-f)/kl), and every other arrangement lies between.
The cause is the mean field in the high-k part:
k_eff = kl + f*(kh-kl)*g,  g = (mean normal field in high-k part)/(V/t).

f: volume fraction of high-k material; kh, kl: relative permittivities;
t: film thickness; V: voltage; a: area fraction covered by the grains.
The independent road is a finite-volume solution of div(k grad phi) = 0 in
two dimensions, periodic sideways, with 1 V across the electrodes.
Lengths are in nm, so fields are in V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve


def solve_film(k, dx, dz):
    """Return k_eff, normal field in each cell (V/nm), and mean k*E^2."""
    nz, nx = k.shape
    n = nz * nx
    idx = np.arange(n).reshape(nz, nx)
    gz = 2 * dx / dz / (1 / k[:-1] + 1 / k[1:])
    gx = 2 * dz / dx / (1 / k + 1 / np.roll(k, -1, axis=1))
    i = np.concatenate([idx[:-1].ravel(), idx.ravel()])
    j = np.concatenate([idx[1:].ravel(), np.roll(idx, -1, axis=1).ravel()])
    g = np.concatenate([gz.ravel(), gx.ravel()])
    diagonal = np.bincount(i, g, n) + np.bincount(j, g, n)
    g_bottom, g_top = 2 * dx / dz * k[0], 2 * dx / dz * k[-1]
    diagonal[idx[0]] += g_bottom
    diagonal[idx[-1]] += g_top
    off = coo_matrix((g, (i, j)), shape=(n, n))
    rhs = np.zeros(n)
    rhs[idx[0]] = g_bottom
    phi = spsolve((diags(diagonal) - off - off.T).tocsc(), rhs)
    p = phi.reshape(nz, nx)
    d = np.vstack([g_bottom * (1 - p[0]), gz * (p[:-1] - p[1:]),
                   g_top * p[-1]]) / dx
    assert abs(d[0].mean() / d[-1].mean() - 1) < 1e-6
    ez = 0.5 * (d[:-1] + d[1:]) / k
    energy = (np.sum(g * (phi[i] - phi[j])**2)
              + np.sum(g_bottom * (1 - p[0])**2) + np.sum(g_top * p[-1]**2))
    return d[0].mean() * nz * dz, ez, energy / (nx * dx * nz * dz)


def parallel(f, kh, kl):
    return f * kh + (1 - f) * kl


def series(f, kh, kl):
    return 1 / (f / kh + (1 - f) / kl)


def straight_lines(a, f, kh, kl):
    u = f * (1 - kl / kh)
    return kl * (1 + u / (1 - u / a))


def bar_grain(width, height, kh, kl, nx=100, nz=60):
    k = np.full((nz, nx), float(kl))
    start = (nz - height) // 2
    k[start:start + height, :width] = kh
    return k


def capacitance(k_eff, thickness):
    """Capacitance per area in uF/cm2 for a thickness in nm."""
    return const.epsilon_0 * k_eff / (thickness * 1e-9) * 100


# Example: rough values for crystalline ZrO2 in amorphous Al2O3
t, f, kh, kl, k_sio2, volts = 6.0, 0.30, 40.0, 9.0, 3.9, 1.0
h = 0.1
k_par, k_ser = parallel(f, kh, kl), series(f, kh, kl)
rng = np.random.default_rng(4)

# Irregular columns: the parallel law must hold for any set of widths
for trial in range(3):
    mask = rng.permutation(100) < 30
    columns = np.tile(np.where(mask, kh, kl), (60, 1))
    k_num, ez_col, _ = solve_film(columns, h, h)
    assert abs(k_num / k_par - 1) < 1e-8
    assert np.max(np.abs(ez_col * t - 1)) < 1e-7

# Layers: the series law must hold at any depth
for start in (0, 10, 21, 42):
    layer = np.full((60, 4), kl)
    layer[start:start + 18] = kh
    k_num, ez_layer, _ = solve_film(layer, h, h)
    assert abs(k_num / k_ser - 1) < 1e-8
    g_layer = ez_layer[layer == kh].mean() * t
    assert abs(g_layer - kl / (f * kl + (1 - f) * kh)) < 1e-8
e_high = ez_layer[layer == kh].mean() * volts
e_low = ez_layer[layer == kl].mean() * volts

# Gain law at several fractions, and its largest value at f = 1/2
gains = []
for tenths in range(1, 10):
    ff = tenths / 10
    c = solve_film(bar_grain(tenths, 20, kh, kl, 10, 20), h, h)[0]
    s = solve_film(bar_grain(10, 2 * tenths, kh, kl, 10, 20), h, h)[0]
    gains.append(c / s)
    assert abs(c / s - 1 - ff * (1 - ff) * (kh - kl)**2 / (kh * kl)) < 1e-7
assert int(np.argmax(gains)) == 4

# Random mixtures: bounds, mean-field identity and energy relation
random_k = []
for trial in range(30):
    blocks = (rng.permutation(100) < 30).reshape(10, 10)
    k_map = np.where(np.kron(blocks, np.ones((4, 4))) > 0.5, kh, kl)
    k_num, ez, energy = solve_film(k_map, t / 40, t / 40)
    g_mean = ez[k_map == kh].mean() * t
    assert k_ser < k_num < k_par
    assert abs(kl + f * (kh - kl) * g_mean - k_num) < 1e-7
    assert abs(energy * t**2 / k_num - 1) < 1e-7
    random_k.append(k_num)

# From column to layer at constant grain volume
sweep = []
for width, height in ((30, 60), (36, 50), (40, 45), (50, 36), (60, 30),
                      (75, 24), (100, 18)):
    k_map = bar_grain(width, height, kh, kl)
    k_num, ez, _ = solve_film(k_map, h, h)
    a = width / 100
    estimate = straight_lines(a, f, kh, kl)
    k_wide = solve_film(k_map, 40 * h, h)[0]
    assert k_num > estimate * (1 - 1e-8)
    assert abs(k_wide / estimate - 1) < 0.01   # fringing left at 400 nm period
    sweep.append((a, height * h, k_num, estimate,
                  ez[k_map == kh].mean() * t))
assert all(x[2] > y[2] for x, y in zip(sweep, sweep[1:]))
fine = solve_film(bar_grain(72, 100, kh, kl, 200, 120), h / 2, h / 2)[0]
grid_change = abs(fine / sweep[1][2] - 1)
assert grid_change < 0.01

# Strong contrast: the layer saturates, the spanning column does not
contrast = []
for k_big in (100.0, 1000.0):
    contrast.append((k_big,
                     solve_film(bar_grain(30, 60, k_big, kl), h, h)[0],
                     solve_film(bar_grain(36, 50, k_big, kl), h, h)[0],
                     solve_film(bar_grain(100, 18, k_big, kl), h, h)[0]))
k_cap = kl / (1 - f)
k_huge = solve_film(bar_grain(4, 18, 1e6, kl, 4, 60), h, h)[0]
assert abs(k_huge / k_cap - 1) < 1e-4

# Interfacial SiO2 and finite depth of the silicon charge
t_il, k_si, depth_si = 0.5, 11.7, 1.0
col_map = bar_grain(30, 60, kh, kl)
lay_map = bar_grain(100, 18, kh, kl)
oxide = np.full((5, 100), k_sio2)
silicon = np.full((10, 100), k_si)
r_il = t_il / k_sio2
wide_limit = f / (r_il + t / kh) + (1 - f) / (r_il + t / kl)
narrow_limit = 1 / (r_il + t / k_par)


def il_value(dx):
    return solve_film(np.vstack([oxide, col_map]), dx, h)[0] / (t + t_il)


for dx in (0.002, h, 5.0):
    assert wide_limit * (1 - 1e-7) < il_value(dx) < narrow_limit * (1 + 1e-7)
assert abs(il_value(0.002) / narrow_limit - 1) < 0.02
assert abs(il_value(5.0) / wide_limit - 1) < 0.02
k_ci, ez_ci, _ = solve_film(np.vstack([oxide, col_map]), h, h)
k_li, ez_li, _ = solve_film(np.vstack([oxide, lay_map]), h, h)
c_ci, c_li = capacitance(k_ci, t + t_il), capacitance(k_li, t + t_il)
e_il_col = ez_ci[:5, :30].mean() * volts * 10
e_il_lay = ez_li[:5].mean() * volts * 10
t_all = t + t_il + depth_si
c_cs = capacitance(solve_film(np.vstack([silicon, oxide, col_map]), h, h)[0],
                   t_all)
c_ls = capacitance(solve_film(np.vstack([silicon, oxide, lay_map]), h, h)[0],
                   t_all)


def leakage(layers, bias, temperature):
    """WKB current (A/cm2) and exponent at the emitter Fermi level.
    Each layer: thickness nm, barrier eV, mass ratio, permittivity."""
    kt = const.k * temperature / const.e
    energy = np.linspace(-1.5, 3.5, 4001)
    exponent = np.zeros_like(energy)
    drop, points = 0.0, 400
    total = sum(layer[0] / layer[3] for layer in layers)
    for thick, barrier, mass, perm in layers:
        layer_drop = bias * thick / perm / total
        for s in (np.arange(points) + 0.5) / points:
            gap = np.maximum(barrier - drop - s * layer_drop - energy, 0)
            kappa = np.sqrt(2 * mass * const.m_e * const.e * gap) / const.hbar
            exponent += 2 * kappa * thick * 1e-9 / points
        drop += layer_drop
    supply = (np.logaddexp(0, -energy / kt)
              - np.logaddexp(0, -(energy + bias) / kt))
    y = np.exp(-exponent) * supply
    integral = np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(energy)) * const.e
    prefactor = (const.e * const.m_e * kt * const.e
                 / (2 * np.pi**2 * const.hbar**3))
    return prefactor * integral * 1e-4, np.interp(0.0, energy, exponent)


temp = 358.0
phi_h, phi_l, m_h, m_l = 1.5, 2.8, 0.2, 0.3
j_grain, s_grain = leakage([(t, phi_h, m_h, kh)], volts, temp)
j_matrix, _ = leakage([(t, phi_l, m_l, kl)], volts, temp)
j_col = f * j_grain + (1 - f) * j_matrix
side = (1 - f) * t / 2
j_lay, s_lay = leakage([(side, phi_l, m_l, kl), (f * t, phi_h, m_h, kh),
                        (side, phi_l, m_l, kl)], volts, temp)
closed = (4 / 3 * np.sqrt(2 * m_h * const.m_e * const.e) / const.hbar
          * t * 1e-9 / volts * (phi_h**1.5 - (phi_h - volts)**1.5))
assert abs(s_grain / closed - 1) < 1e-3
# A very thick barrier must give thermionic emission; 5% covers the energy step
j_thick, _ = leakage([(1e5, 0.6, 0.2, 10.0)], 0.2, temp)
richardson = 4 * np.pi * const.e * const.m_e * const.k**2 / const.h**3
j_thermionic = (richardson * temp**2 * 1e-4
                * np.exp(-0.6 * const.e / (const.k * temp)))
assert abs(j_thick / j_thermionic - 1) < 0.05
assert j_col > j_lay

# Rough breakdown fields (MV/cm) and the voltage at which each is reached
bd_h, bd_l = 4.0, 8.0
v_col = min(bd_h, bd_l) * t / 10
v_lay = min(bd_h / (10 * e_high), bd_l / (10 * e_low)) * volts
k_axis = 20.0

print(f"Film thickness {t:.1f} nm, high-k fraction {f:.2f}, bias {volts:.1f} V")
print(f"Rough permittivities: ZrO2 {kh:.0f}, Al2O3 {kl:.0f}, SiO2 {k_sio2:.1f}")
print(f"k_eff columns {k_par:.2f}, layer {k_ser:.2f}, ratio {k_par/k_ser:.3f}")
print(f"Capacitance columns {capacitance(k_par, t):.3f} uF/cm2")
print(f"Capacitance layer   {capacitance(k_ser, t):.3f} uF/cm2")
print(f"Capacitance all Al2O3 {capacitance(kl, t):.3f} uF/cm2")
print(f"EOT columns {k_sio2*t/k_par:.3f} nm, layer {k_sio2*t/k_ser:.3f} nm")
print(f"Field in columns film {10*volts/t:.3f} MV/cm (both materials)")
print(f"Field in layer film: ZrO2 {10*e_high:.3f}, Al2O3 {10*e_low:.3f} MV/cm")
print(f"Grain field ratio g: columns {sweep[0][4]:.4f}, layer {g_layer:.4f}")
print(f"Largest gain over f = 0.1..0.9: {max(gains):.3f} at f = 0.5")
print(f"30 random mixtures: k_eff {min(random_k):.2f} to {max(random_k):.2f}")
print("Bars, 10 nm period: area fraction, height nm, k_eff, straight-line k, g")
for row in sweep:
    print("  %.2f  %.1f  %.2f  %.2f  %.3f" % row)
print(f"Change of k_eff at 0.36 on halving the grid: {100*grid_change:.2f} %")
print("Grain k: k_eff spanning, 0.5 nm gap at each end, layer")
for row in contrast:
    print("  %.0f: %.2f  %.2f  %.2f" % row)
print(f"Layer k_eff limit for infinite grain k: {k_cap:.2f}")
print(f"With {t_il:.1f} nm SiO2: columns {c_ci:.3f}, layer {c_li:.3f} uF/cm2")
print(f"  ratio {c_ci/c_li:.3f}")
print(f"  column limits: wide {capacitance(wide_limit, 1):.3f}, "
      f"narrow {capacitance(narrow_limit, 1):.3f} uF/cm2")
print(f"  mean SiO2 field: under grains {e_il_col:.2f}, "
      f"layer film {e_il_lay:.2f} MV/cm")
print(f"Also charge {depth_si:.1f} nm deep in Si (k {k_si:.1f}): "
      f"{c_cs:.3f}, {c_ls:.3f} uF/cm2")
print(f"  ratio {c_cs/c_ls:.3f}")
print(f"Rough breakdown fields: ZrO2 {bd_h:.0f}, Al2O3 {bd_l:.0f} MV/cm")
print(f"Voltage at first breakdown: columns {v_col:.2f}, layer {v_lay:.2f} V")
print(f"Poor ZrO2 axis, rough k {k_axis:.0f}: columns "
      f"{parallel(f, k_axis, kl):.2f}, layer {series(f, k_axis, kl):.2f}")
print(f"  ratio {parallel(f, k_axis, kl)/series(f, k_axis, kl):.3f}")
print(f"Rough barriers: ZrO2 {phi_h:.1f}, Al2O3 {phi_l:.1f} eV; "
      f"masses {m_h:.1f}, {m_l:.1f} m_e")
print(f"WKB exponent at Fermi level: grain {s_grain:.1f}, layer {s_lay:.1f}")
print(f"Leakage floor at {temp:.0f} K: columns {j_col:.1e}, "
      f"layer {j_lay:.1e} A/cm2")
print("success")
```

Output:

```
Film thickness 6.0 nm, high-k fraction 0.30, bias 1.0 V
Rough permittivities: ZrO2 40, Al2O3 9, SiO2 3.9
k_eff columns 18.30, layer 11.73, ratio 1.561
Capacitance columns 2.701 uF/cm2
Capacitance layer   1.730 uF/cm2
Capacitance all Al2O3 1.328 uF/cm2
EOT columns 1.279 nm, layer 1.996 nm
Field in columns film 1.667 MV/cm (both materials)
Field in layer film: ZrO2 0.489, Al2O3 2.172 MV/cm
Grain field ratio g: columns 1.0000, layer 0.2932
Largest gain over f = 0.1..0.9: 1.667 at f = 0.5
30 random mixtures: k_eff 13.39 to 14.54
Bars, 10 nm period: area fraction, height nm, k_eff, straight-line k, g
  0.30  6.0  18.30  18.30  1.000
  0.36  5.0  15.36  14.91  0.684
  0.40  4.5  14.54  14.00  0.596
  0.50  3.6  13.41  12.91  0.474
  0.60  3.0  12.82  12.42  0.411
  0.75  2.4  12.31  12.03  0.356
  1.00  1.8  11.73  11.73  0.293
Change of k_eff at 0.36 on halving the grid: 0.03 %
Grain k: k_eff spanning, 0.5 nm gap at each end, layer
  100: 36.30  20.73  12.38
  1000: 306.30  28.51  12.81
Layer k_eff limit for infinite grain k: 12.86
With 0.5 nm SiO2: columns 1.834, layer 1.384 uF/cm2
  ratio 1.325
  column limits: wide 1.735, narrow 1.941 uF/cm2
  mean SiO2 field: under grains 7.50, layer film 4.01 MV/cm
Also charge 1.0 nm deep in Si (k 11.7): 1.546, 1.221 uF/cm2
  ratio 1.266
Rough breakdown fields: ZrO2 4, Al2O3 8 MV/cm
Voltage at first breakdown: columns 2.40, layer 3.68 V
Poor ZrO2 axis, rough k 20: columns 12.30, layer 10.78
  ratio 1.141
Rough barriers: ZrO2 1.5, Al2O3 2.8 eV; masses 0.2, 0.3 m_e
WKB exponent at Fermi level: grain 27.2, layer 43.9
Leakage floor at 358 K: columns 5.7e-05, layer 1.3e-11 A/cm2
success
```
